# Why desorption-limited step flow shows half a barrier difference: a numerical check

```python
"""Step-flow growth with desorption: apparent activation energy.

Result under test: for steps a distance L apart that absorb every adatom,
  captured fraction f = tanh(u)/u,  u = L/(2 x_s),  x_s = sqrt(D tau),
  E_app = -d ln(R)/d(1/kT) = -(E_des-E_dif)/2 * (1 - 2u/sinh(2u)),
which tends to (E_dif-E_des)/2 when x_s is much smaller than L.
D: diffusion coefficient, tau: adatom lifetime before desorption,
E_dif, E_des: diffusion and desorption barriers, R: growth rate.
The independent road is a lattice balance of hops and desorption events.
Energies in eV, lengths in nm or lattice sites, times in s.
"""
import numpy as np
from scipy.constants import k, e, N_A
from scipy.integrate import dblquad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

KB = k / e                       # eV/K
SITE, HEIGHT = 0.32, 0.26        # nm, rough values for GaN
NSITES = 40                      # terrace width in sites
WIDTH = NSITES * SITE            # nm
E_DIF, E_DES = 1.5, 2.0          # eV, rough
NU = 1e13                        # 1/s, both attempt rates
FLUX = 0.1                       # monolayers per second
E_SUB = 3.6                      # eV, assumed evaporation energy
T_MID = 1100.0                   # K
TEMPS = (1080.0, 1100.0, 1120.0)


def lattice_fraction(n, hop, des, flux=1.0, left=1.0, right=1.0, ceq=0.0):
    """Net growth per deposited atom; one step site and n-1 terrace sites.

    hop: rate each way across the terrace; left, right: factors on the
    links to the steps; ceq: adatom coverage in equilibrium with steps.
    """
    m = n - 1
    links = np.full(n, hop)
    links[0] *= left
    links[-1] *= right
    bands = np.zeros((3, m))
    bands[0, 1:] = -links[1:-1]
    bands[1] = links[:-1] + links[1:] + des
    bands[2, :-1] = -links[1:-1]
    source = np.full(m, flux)
    source[0] += links[0] * ceq
    source[-1] += links[-1] * ceq
    c = solve_banded((1, 1), bands, source)
    gain = flux - des * ceq
    gain += links[0] * (c[0] - ceq) + links[-1] * (c[-1] - ceq)
    return gain / (n * flux)


def apparent_energy(rate, temp):
    """Minus the slope of ln(rate) against 1/kT, by central difference."""
    beta = 1 / (KB * temp)
    d = 1e-3 * beta
    return -(np.log(rate(beta + d)) - np.log(rate(beta - d))) / (2 * d)


def hop_rate(beta, barrier=E_DIF):
    return NU / 4 * np.exp(-barrier * beta)


def des_rate(beta, barrier=E_DES):
    return NU * np.exp(-barrier * beta)


def x_sites(beta):
    return 0.5 * np.exp((E_DES - E_DIF) * beta / 2)


def slope_share(u):
    return 1 - 2 * u / np.sinh(2 * u)


def plain(beta):
    return lattice_fraction(NSITES, hop_rate(beta), des_rate(beta))


half = (E_DIF - E_DES) / 2
beta0 = 1 / (KB * T_MID)
u0 = NSITES / (2 * x_sites(beta0))

# Captured fraction: fine lattice against the continuum formula
worst_f = 0.0
for u in (0.1, 0.5, 1.0, 2.0, 5.0):
    n = 4000
    xs = n / (2 * u)
    got = lattice_fraction(n, xs**2, 1.0)
    worst_f = max(worst_f, abs(got / (np.tanh(u) / u) - 1))
assert worst_f < 1e-4

# Crossover slope from narrow to wide terraces, from microscopic rates;
# the tolerance allows for the finite ratio of x_s to the site spacing
worst_slope = 0.0
for n in (4, 8, 14, 25, 40, 100, 400):
    def rate_n(b, n=n):
        return lattice_fraction(n, hop_rate(b), des_rate(b))
    u = n / (2 * x_sites(beta0))
    diff = apparent_energy(rate_n, T_MID) - half * slope_share(u)
    worst_slope = max(worst_slope, abs(diff))
assert worst_slope < 0.003

# Wide-terrace limit with other barriers, where x_s spans many sites
limit_errors = []
for ed, es in ((0.6, 1.6), (0.9, 1.7), (1.1, 2.3)):
    def wide(b, ed=ed, es=es):
        return lattice_fraction(40000, hop_rate(b, ed), des_rate(b, es))
    limit_errors.append(apparent_energy(wide, T_MID) - (ed - es) / 2)
assert max(map(abs, limit_errors)) < 0.002

# Mean distance along one axis at desorption, in units of x_s:
# Gaussian spreading averaged over an exponential lifetime t = s*s
mean_dist, _ = dblquad(
    lambda y, s: 2 * y * s * np.exp(-y * y / 4) / np.sqrt(4 * np.pi)
    * 2 * s * np.exp(-s * s), 0, 7, 0, 16)
assert abs(mean_dist - 1) < 1e-6


# Evaporation from steps: coverage at the step set by its formation energy
def with_evaporation(beta):
    ceq = np.exp(-(E_SUB - E_DES) * beta)
    return lattice_fraction(NSITES, hop_rate(beta), des_rate(beta),
                            flux=FLUX, ceq=ceq)


def evap_flux(beta):
    return NU * np.exp(-E_SUB * beta)


plain_energy = apparent_energy(plain, T_MID)
evap_energy = apparent_energy(with_evaporation, T_MID)
feq = evap_flux(beta0)
evap_shift = -E_SUB * feq / (FLUX - feq)
assert abs(evap_energy - plain_energy - evap_shift) < 1e-4


# Hop prefactor proportional to temperature, desorption prefactor constant
def with_prefactor(beta):
    return lattice_fraction(NSITES, hop_rate(beta) * beta0 / beta,
                            des_rate(beta))


pref_shift = apparent_energy(with_prefactor, T_MID) - plain_energy
assert abs(pref_shift - slope_share(u0) * KB * T_MID / 2) < 0.002


# Extra barrier for attachment from one side only
def with_step_barrier(beta):
    return lattice_fraction(NSITES, hop_rate(beta), des_rate(beta),
                            left=np.exp(-0.1 * beta))


barrier_shift = apparent_energy(with_step_barrier, T_MID) - plain_energy

# Slow attachment on both sides: the half must disappear
SLOW_DIF, SLOW_DES, SLOW_ATT = 0.5, 2.1, 1.1


def slow_attachment(beta):
    s = np.exp(-SLOW_ATT * beta)
    return lattice_fraction(20000, hop_rate(beta, SLOW_DIF),
                            des_rate(beta, SLOW_DES), left=s, right=s)


slow_energy = apparent_energy(slow_attachment, T_MID)
slow_limit = -(SLOW_DES - SLOW_DIF - SLOW_ATT)
assert abs(slow_energy - slow_limit) < 0.03
assert abs(slow_energy - (SLOW_DIF - SLOW_DES) / 2) > 0.2


def island_cover(temp):
    """Rough terrace share covered by islands between step passages.

    Compact clusters on a triangular lattice, three bonds per kink atom,
    the upper bound F*tau for the coverage, and a capture number of three.
    """
    beta = 1 / (KB * temp)
    c = FLUX / des_rate(beta)
    size = np.arange(1, 61)
    bonds = np.floor(3 * size - np.sqrt(12 * size - 3) + 1e-9)
    bond = (E_SUB - E_DES) / 3
    log_density = size * np.log(c) + bonds * bond * beta
    critical = np.exp(log_density.min())
    nucleation = 3 * hop_rate(beta) * c * critical
    speed = FLUX * NSITES * plain(beta)
    passage = NSITES / speed
    return np.pi / 3 * nucleation * speed**2 * passage**3


# Conditions for the limit, and the temperature at which x_s equals L
ratio90 = 2 * brentq(lambda u: slope_share(u) - 0.9, 0.5, 10)
t_cross = brentq(lambda t: x_sites(1 / (KB * t)) - NSITES, 300, 1500)
b_cross = 1 / (KB * t_cross)
cover_cross = FLUX / des_rate(b_cross) * (1 - 1 / np.cosh(0.5))

print(f"site spacing {SITE:.2f} nm, step height {HEIGHT:.2f} nm")
print(f"terrace width {WIDTH:.1f} nm, "
      f"miscut {np.degrees(np.arctan(HEIGHT / WIDTH)):.2f} degrees")
print(f"diffusion barrier {E_DIF:.2f} eV, desorption {E_DES:.2f} eV")
print(f"attempt rates {NU:.1e} 1/s, flux {FLUX:.2f} monolayer/s")
print(f"full-capture growth rate {FLUX * HEIGHT * 3600:.1f} nm/h")
print(f"limiting apparent energy {half:.3f} eV "
      f"= {half * e * N_A / 1000:.1f} kJ/mol")
for t in TEMPS:
    b = 1 / (KB * t)
    xs = x_sites(b)
    u = NSITES / (2 * xs)
    f = np.tanh(u) / u
    print(f"T = {t:.0f} K: kT {KB * t:.5f} eV, "
          f"lifetime {1e3 / des_rate(b):.3f} ms")
    print(f"  D {hop_rate(b) * SITE**2:.3e} nm2/s, "
          f"x_s {xs * SITE:.3f} nm, u {u:.3f}")
    print(f"  captured fraction {f:.4f}, "
          f"growth rate {FLUX * HEIGHT * 3600 * f:.2f} nm/h")
    print(f"  apparent energy: formula {half * slope_share(u):.4f} eV, "
          f"lattice {apparent_energy(plain, t):.4f} eV")
    print(f"  evaporation/flux {100 * evap_flux(b) / FLUX:.3f} percent, "
          f"island cover about {island_cover(t):.1e}")
b1, b2 = 1 / (KB * TEMPS[0]), 1 / (KB * TEMPS[-1])
two_point = -np.log(plain(b1) / plain(b2)) / (b1 - b2)
print(f"two-temperature lattice energy, ends of range {two_point:.4f} eV")
print(f"share of limiting slope at L = x_s {slope_share(0.5):.4f}")
print(f"L/x_s for 90 percent of limiting slope {ratio90:.3f}")
print(f"mean distance along one axis at desorption / x_s {mean_dist:.6f}")
print(f"temperature where x_s = L {t_cross:.0f} K")
print(f"  mid-terrace coverage demanded there {cover_cross:.2f}")
print(f"Neglected effects at {T_MID:.0f} K:")
print(f"  evaporation shifts energy by {evap_shift:.4f} eV "
      f"(assumed energy {E_SUB:.1f} eV)")
print(f"  hop prefactor proportional to T: {pref_shift:+.4f} eV")
print(f"  one-sided 0.1 eV step barrier: {barrier_shift:+.4f} eV")
print(f"  lattice spacing: {plain_energy - half * slope_share(u0):+.5f} eV")
print(f"  upper bound on adatom coverage F*tau {FLUX / des_rate(beta0):.2e}")
print(f"  step-motion ratio 2*F*tau {2 * FLUX / des_rate(beta0):.2e}")
print(f"Slow attachment: barriers {SLOW_DIF}, {SLOW_DES}, "
      f"extra {SLOW_ATT} eV")
print(f"  lattice energy {slow_energy:.4f} eV, limit {slow_limit:.4f} eV")
print(f"  half-difference would be {(SLOW_DIF - SLOW_DES) / 2:.4f} eV")
print(f"largest relative error of captured fraction {worst_f:.1e}")
print(f"largest error of crossover slope {worst_slope:.5f} eV")
print(f"largest error of wide-terrace limit "
      f"{max(map(abs, limit_errors)):.5f} eV")
print("finished without a failed check")
```

Printed output:

```
site spacing 0.32 nm, step height 0.26 nm
terrace width 12.8 nm, miscut 1.16 degrees
diffusion barrier 1.50 eV, desorption 2.00 eV
attempt rates 1.0e+13 1/s, flux 0.10 monolayer/s
full-capture growth rate 93.6 nm/h
limiting apparent energy -0.250 eV = -24.1 kJ/mol
T = 1080 K: kT 0.09307 eV, lifetime 0.215 ms
  D 2.562e+04 nm2/s, x_s 2.348 nm, u 2.725
  captured fraction 0.3638, growth rate 34.05 nm/h
  apparent energy: formula -0.2383 eV, lattice -0.2371 eV
  evaporation/flux 0.159 percent, island cover about 1.1e-01
T = 1100 K: kT 0.09479 eV, lifetime 0.146 ms
  D 3.434e+04 nm2/s, x_s 2.236 nm, u 2.862
  captured fraction 0.3471, growth rate 32.49 nm/h
  apparent energy: formula -0.2406 eV, lattice -0.2394 eV
  evaporation/flux 0.321 percent, island cover about 4.2e-02
T = 1120 K: kT 0.09651 eV, lifetime 0.100 ms
  D 4.556e+04 nm2/s, x_s 2.133 nm, u 3.000
  captured fraction 0.3317, growth rate 31.05 nm/h
  apparent energy: formula -0.2426 eV, lattice -0.2411 eV
  evaporation/flux 0.632 percent, island cover about 2.7e-03
two-temperature lattice energy, ends of range -0.2393 eV
share of limiting slope at L = x_s 0.1491
L/x_s for 90 percent of limiting slope 4.500
mean distance along one axis at desorption / x_s 1.000000
temperature where x_s = L 662 K
  mid-terrace coverage demanded there 1.90
Neglected effects at 1100 K:
  evaporation shifts energy by -0.0116 eV (assumed energy 3.6 eV)
  hop prefactor proportional to T: +0.0454 eV
  one-sided 0.1 eV step barrier: -0.0055 eV
  lattice spacing: +0.00130 eV
  upper bound on adatom coverage F*tau 1.46e-05
  step-motion ratio 2*F*tau 2.91e-05
Slow attachment: barriers 0.5, 2.1, extra 1.1 eV
  lattice energy -0.5009 eV, limit -0.5000 eV
  half-difference would be -0.8000 eV
largest relative error of captured fraction 7.8e-07
largest error of crossover slope 0.00130 eV
largest error of wide-terrace limit 0.00009 eV
finished without a failed check
```
